# Gauge-origin dependence of shielding and magnetisability in a finite basis: a program that tests the result

```python
"""Gauge-origin dependence of common-origin magnetic properties in a finite basis.

Result under test (atomic units, origin moved from O to O+d, e = Levi-Civita):
  sigma_ab(O+d) = sigma_ab(O) - alpha^2/2 e_acd d_c S_db
  chi_ab(O+d)   = chi_ab(O) + 1/4 (e_acd d_c Lam_db + e_bcd d_c Lam_da)
                  - 1/4 e_acd e_bef d_c d_e T_df
  S_db   = <<p_d; (L_K/r_K^3)_b>> + e_dbe <r_K/r_K^3>_e
  Lam_db = <<p_d; L_b>> + e_dbe <r - O>_e
  T_df   = N delta_df + <<p_d; p_f>>      (Thomas-Reiche-Kuhn residual)
sigma: shielding of nucleus K; chi: magnetisability; N: number of electrons;
<<X;Y>>: static coupled Hartree-Fock response (mixed second-order energy).
Imaginary operators X = -i xi are stored through their real matrices xi.
"""
import numpy as np
from scipy import constants as const
from pyscf import gto, scf, ao2mo, dft

BOHR = const.physical_constants["Bohr radius"][0] * 1e10
HARTREE = const.physical_constants["Hartree energy in eV"][0]
ALPHA = const.fine_structure
PPM = ALPHA**2 * 1e6
CHI_PER_A2 = const.e / const.m_e * 1e-20 * 1e9   # e^2 A^2/m_e in neV/T^2
CHI = CHI_PER_A2 * BOHR**2                       # atomic unit in neV/T^2

EPS = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    EPS[i, j, k] = 1.0
    EPS[i, k, j] = -1.0


def make_grid(mol):
    grid = dft.gen_grid.Grids(mol)
    grid.level = 4
    grid.build()
    return grid.coords, grid.weights


class Response:
    """Coupled Hartree-Fock response with a probe nucleus at position probe."""

    def __init__(self, mol, probe):
        self.mol, self.probe = mol, np.array(probe)
        mf = scf.RHF(mol)
        mf.verbose = 0
        mf.conv_tol = 1e-11
        mf.conv_tol_grad = 1e-6
        self.energy = mf.kernel()
        assert mf.converged
        self.dm = mf.make_rdm1()
        self.n_el = mol.nelectron
        nocc = self.n_el // 2
        self.co, self.cv = mf.mo_coeff[:, :nocc], mf.mo_coeff[:, nocc:]
        co, cv = self.co, self.cv
        nv = cv.shape[1]
        eri = mf._eri if mf._eri is not None else mol.intor("int2e", aosym="s8")
        ovov = ao2mo.general(eri, (co, cv, co, cv), compact=False)
        oovv = ao2mo.general(eri, (co, co, cv, cv), compact=False)
        ovov = ovov.reshape(nocc, nv, nocc, nv)
        oovv = oovv.reshape(nocc, nocc, nv, nv)
        gaps = mf.mo_energy[None, nocc:] - mf.mo_energy[:nocc, None]
        self.gaps = gaps.ravel()
        hess = ovov.transpose(2, 1, 0, 3) - oovv.transpose(0, 2, 1, 3)
        self.hess = hess.reshape(nocc * nv, nocc * nv) + np.diag(self.gaps)
        self.hinv = np.linalg.inv(self.hess)
        self.grad = self.ov(-mol.intor("int1e_ipovlp", comp=3))
        with mol.with_rinv_origin(self.probe):
            self.pso = self.ov(mol.intor("int1e_prinvxp", comp=3))
            half = mol.intor("int1e_iprinv", comp=3)
        self.field = 2 * np.einsum("cmn,mn->c", half, self.dm)
        coords, weights = make_grid(mol)
        ao = dft.numint.eval_ao(mol, coords)
        self.coords = coords
        self.wrho = weights * np.einsum("gm,gm->g", ao @ self.dm, ao)

    def ov(self, mats):
        out = np.einsum("cmn,ma,ni->cia", mats, self.cv, self.co, optimize=True)
        return out.reshape(len(mats), -1)

    def rsp(self, xi, eta):
        return -4 * xi @ self.hinv @ eta.T

    def origin_integrals(self, origin):
        with self.mol.with_common_orig(origin):
            pos = self.mol.intor("int1e_r", comp=3)
            ang = self.mol.intor("int1e_cg_irxp", comp=3)
            quad = self.mol.intor("int1e_rr", comp=9)
        return pos, self.ov(ang), quad

    def residuals(self, origin):
        pos, ang, _ = self.origin_integrals(origin)
        mean = np.einsum("cmn,mn->c", pos, self.dm)
        s = self.rsp(self.grad, self.pso) + np.einsum("dbe,e->db", EPS, self.field)
        lam = self.rsp(self.grad, ang) + np.einsum("dbe,e->db", EPS, mean)
        t = self.n_el * np.eye(3) + self.rsp(self.grad, self.grad)
        return s, lam, t

    def direct(self, origin):
        """sigma/alpha^2 and chi from their definitions at the given origin."""
        _, ang, quad = self.origin_integrals(origin)
        rk = self.coords - self.probe
        f = rk / np.linalg.norm(rk, axis=1)[:, None]**3
        fr = np.einsum("g,ga,gb->ab", self.wrho, f, self.coords - origin,
                       optimize=True)
        sigma = 0.5 * (np.trace(fr) * np.eye(3) - fr + self.rsp(ang, self.pso))
        rr = np.einsum("xmn,mn->x", quad, self.dm).reshape(3, 3)
        chi = -0.25 * (np.trace(rr) * np.eye(3) - rr + self.rsp(ang, ang))
        return sigma, chi

    def trk_parts(self):
        """Closure defect and hypervirial defect of the TRK residual."""
        x = self.ov(self.origin_integrals(np.zeros(3))[0])
        closure = self.n_el * np.eye(3) + 4 * x @ self.grad.T
        defect = self.grad + x @ self.hess
        return np.trace(closure) / 3, np.trace(self.rsp(defect, self.grad)) / 3


def changes(res, d):
    s, lam, t = res
    dsigma = -0.5 * np.einsum("acd,c,db->ab", EPS, d, s)
    lin = np.einsum("acd,c,db->ab", EPS, d, lam)
    quad = np.einsum("acd,bef,c,e,df->ab", EPS, EPS, d, d, t)
    return dsigma, 0.25 * (lin + lin.T), -0.25 * quad


def iso(tensor):
    return np.trace(tensor) / 3


class FiniteField:
    """Complex RHF energy in finite B and nuclear moment; operators by quadrature."""

    def __init__(self, mol, probe, dm):
        self.nocc, self.dm0 = mol.nelectron // 2, dm.astype(complex)
        self.h0 = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
        val, vec = np.linalg.eigh(mol.intor("int1e_ovlp"))
        self.x = (vec / np.sqrt(val)) @ vec.T
        n = len(val)
        eri = mol.intor("int2e", aosym="s1").reshape(n, n, n, n)
        self.jmat = eri.reshape(n * n, n * n).astype(complex)
        self.kmat = eri.transpose(0, 3, 1, 2).reshape(n * n, n * n).astype(complex)
        self.coords, self.w = make_grid(mol)
        values = dft.numint.eval_ao(mol, self.coords, deriv=1)
        self.ao, self.dao = values[0], values[1:4]
        rk = self.coords - probe
        self.f = rk / np.linalg.norm(rk, axis=1)[:, None]**3

    def angular(self, vector, direction):
        # direction.(vector x grad) = (direction x vector).grad
        c = np.cross(direction, vector) * self.w[:, None]
        m = self.ao.T @ sum(c[:, q, None] * self.dao[q] for q in range(3))
        return -0.5j * (m - m.T)

    def scalar(self, func):
        return self.ao.T @ ((self.w * func)[:, None] * self.ao)

    def operators(self, origin, u, v):
        r = self.coords - origin
        mixed = (u @ v) * np.sum(r * self.f, axis=1) - (self.f @ u) * (r @ v)
        return (0.5 * self.angular(r, u), self.angular(self.f, v),
                self.scalar(np.sum(np.cross(u, r)**2, axis=1) / 8),
                self.scalar(0.5 * mixed))

    def energy(self, ops, b, m):
        h = self.h0 + b * ops[0] + m * ops[1] + b * b * ops[2] + b * m * ops[3]
        dm = self.dm0
        for _ in range(400):
            g = self.jmat @ dm.T.ravel() - 0.5 * (self.kmat @ dm.ravel())
            fock = h + g.reshape(h.shape)
            energy = 0.5 * np.sum(dm.T * (h + fock)).real
            c = self.x @ np.linalg.eigh(self.x @ fock @ self.x)[1][:, :self.nocc]
            new = 2 * c @ c.conj().T
            change = np.abs(new - dm).max()
            dm = new
            if change < 1e-9:
                return energy
        raise AssertionError("finite-field SCF did not converge")

    def derivatives(self, origin, u, v, step=2e-3):
        ops = self.operators(origin, u, v)
        e0 = self.energy(ops, 0.0, 0.0)
        mixed, second = [], []
        for h in (step, 2 * step):
            diff = self.energy(ops, h, h) - self.energy(ops, h, -h)
            mixed.append(diff / (2 * h * h))
            second.append(2 * (self.energy(ops, h, 0.0) - e0) / h**2)
        richardson = [(4 * q[0] - q[1]) / 3 for q in (mixed, second)]
        return richardson[0], -richardson[1]


def uncontracted(name, symbol):
    shells = {(b[0], p[0]) for b in gto.basis.load(name, symbol) for p in b[1:]}
    return [[l, [expo, 1.0]] for l, expo in sorted(shells)]


BOND, ANGLE = 0.96, 105.0
th = np.radians(ANGLE)
atoms = [("O", (0, 0, 0)), ("H", (BOND / BOHR, 0, 0)),
         ("H", (BOND / BOHR * np.cos(th), BOND / BOHR * np.sin(th), 0))]
unit = np.array([1.0, 2.0, 2.0]) / 3
zero = np.zeros(3)
print(f"water: O-H {BOND} A, angle {ANGLE} deg; proton on x axis")
print("shift direction:", np.round(unit, 4), "; reference origin at O")
print(f"alpha^2 a0 = {ALPHA**2 * BOHR:.5e} A")
print(f"e^2 A^2/m_e = {CHI_PER_A2:.5f} neV/T^2")

bases = {"6-31G": "6-31g", "cc-pVDZ": "cc-pvdz", "cc-pVTZ": "cc-pvtz",
         "unc-cc-pVTZ": {q: uncontracted("cc-pvtz", q) for q in ("O", "H")}}
norms, runs = {}, {}
for name, basis in bases.items():
    mol = gto.M(atom=atoms, unit="Bohr", basis=basis, verbose=0)
    run = Response(mol, mol.atom_coord(1))
    res = run.residuals(zero)
    s0, c0 = run.direct(zero)
    for length in (-2.0, 1.0, 4.0):
        d = length / BOHR * unit
        s1, c1 = run.direct(d)
        ds, lin, quad = changes(res, d)
        assert np.abs(s1 - s0 - ds).max() < 1e-3   # limited by the grid
        assert np.abs(c1 - c0 - lin - quad).max() < 1e-5
        lam_shifted = res[1] - np.einsum("bce,c,de->db", EPS, d, res[2])
        assert np.abs(run.residuals(d)[1] - lam_shifted).max() < 1e-6
    ds, lin, quad = changes(res, unit / BOHR)
    closure, hyper = run.trk_parts()
    norms[name] = [np.linalg.norm(q) for q in res]
    runs[name] = (run, res, s0, c0, closure, hyper)
    print(f"{name}: {mol.nao} functions, E = {run.energy * HARTREE:.3f} eV")
    print(f"  TRK sum {run.n_el - iso(res[2]):.4f} of {run.n_el},"
          f" residual T {iso(res[2]):.4f}")
    print(f"  T parts: closure {closure:.4f}, hypervirial {hyper:.4f}")
    print(f"  norms: S {norms[name][0] / BOHR**2:.4f} A^-2,"
          f" Lambda {norms[name][1] * BOHR:.4f} A")
    print(f"  sigma_iso slope {iso(ds) * PPM:.4f} ppm/A")
    print(f"  chi_iso linear {iso(lin) * CHI:.4f} neV/T^2/A,"
          f" quadratic {iso(quad) * CHI:.4f} neV/T^2/A^2")

first, last = norms["6-31G"], norms["unc-cc-pVTZ"]
assert last[2] < 0.5 * first[2]
assert last[0] < first[0] and last[1] < first[1]
run, res, s0, c0, closure, hyper = runs["6-31G"]
assert abs(closure) > 0.01 and abs(hyper) > 0.01

print("6-31G tensors, rows d = x, y, z")
for label, tensor, factor in (("S (A^-2)", res[0], BOHR**-2),
                              ("Lambda (A)", res[1], BOHR), ("T", res[2], 1.0)):
    for axis, row in zip("xyz", tensor * factor):
        print(f"  {label} {axis}: " + " ".join(f"{q + 0.0:9.4f}" for q in row))

for name in ("6-31G", "unc-cc-pVTZ"):
    print(f"{name}, direct: shift (A), sigma_iso (ppm), chi_iso (neV/T^2)")
    for length in (0.0, 1.0, 2.0, 4.0):
        s1, c1 = runs[name][0].direct(length / BOHR * unit)
        print(f"  {length:.1f} {iso(s1) * PPM:10.3f} {iso(c1) * CHI:10.4f}")

# Energies in finite fields at shifted origins against the residual formula.
field = FiniteField(run.mol, run.probe, run.dm)
u = np.array([2.0, -1.0, 2.0]) / 3
v = np.array([1.0, 2.0, -2.0]) / 3
print("6-31G finite field / formula: shift (A), u.sigma.v (ppm), u.chi.u (neV/T^2)")
for length in (0.0, 2.0, -2.0):
    d = length / BOHR * unit
    ff_sigma, ff_chi = field.derivatives(d, u, v)
    ds, lin, quad = changes(res, d)
    f_sigma, f_chi = u @ (s0 + ds) @ v, u @ (c0 + lin + quad) @ u
    assert abs(ff_sigma - f_sigma) < 2e-3
    assert abs(ff_chi - f_chi) < 2e-3
    print(f"  {length:4.1f} {ff_sigma * PPM:9.3f} / {f_sigma * PPM:9.3f}"
          f"  {ff_chi * CHI:9.4f} / {f_chi * CHI:9.4f}")

# Beryllium: symmetry hides the basis error from the nuclear shielding.
be = Response(gto.M(atom="Be 0 0 0", basis="6-31g", verbose=0), zero)
res_be = be.residuals(zero)
d = 2.0 / BOHR * unit
(sa, ca), (sb, cb) = be.direct(zero), be.direct(d)
assert np.abs(res_be[0]).max() < 1e-5 and np.abs(sb - sa).max() < 1e-4
assert abs(iso(res_be[2])) > 0.05
assert abs(iso(cb - ca) + iso(res_be[2]) * (d @ d) / 6) < 1e-5
print(f"Be 6-31G: T {iso(res_be[2]):.4f}; for a 2 A shift |sigma_iso change|"
      f" {abs(iso(sb - sa)) * PPM:.4f} ppm")
print(f"  chi_iso {iso(ca) * CHI:.4f} -> {iso(cb) * CHI:.4f} neV/T^2")

# Large s,p basis: p functions suffice for the momentum response of s shells.
large = [[0, [0.02 * 2.2**q, 1.0]] for q in range(15)]
large += [[1, [0.02 * 2.2**q, 1.0]] for q in range(13)]
be = Response(gto.M(atom="Be 0 0 0", basis={"Be": large}, verbose=0), zero)
t_coupled = iso(be.residuals(zero)[2])
t_uncoupled = be.n_el - 4 * np.sum(be.grad**2 / be.gaps) / 3
closure, hyper = be.trk_parts()
assert max(abs(t_coupled), abs(closure), abs(hyper)) < 0.01
assert abs(t_uncoupled) > 10 * abs(t_coupled)
print(f"Be large s,p basis: T {t_coupled:.6f}, without exchange kernel"
      f" {t_uncoupled:.4f}")
print("no test failed")
```

Running it gives:

```
water: O-H 0.96 A, angle 105.0 deg; proton on x axis
shift direction: [0.3333 0.6667 0.6667] ; reference origin at O
alpha^2 a0 = 2.81794e-05 A
e^2 A^2/m_e = 1.75882 neV/T^2
6-31G: 13 functions, E = -2067.633 eV
  TRK sum 2.5510 of 10, residual T 7.4490
  T parts: closure 6.9486, hypervirial 0.5004
  norms: S 9.5841 A^-2, Lambda 0.8685 A
  sigma_iso slope 20.2352 ppm/A
  chi_iso linear 0.2626 neV/T^2/A, quadratic -2.1280 neV/T^2/A^2
cc-pVDZ: 24 functions, E = -2068.790 eV
  TRK sum 6.3835 of 10, residual T 3.6165
  T parts: closure 2.4951, hypervirial 1.1214
  norms: S 4.1840 A^-2, Lambda 0.2828 A
  sigma_iso slope 8.8699 ppm/A
  chi_iso linear 0.0852 neV/T^2/A, quadratic -1.0295 neV/T^2/A^2
cc-pVTZ: 58 functions, E = -2069.616 eV
  TRK sum 8.5847 of 10, residual T 1.4153
  T parts: closure 1.1617, hypervirial 0.2536
  norms: S 1.7534 A^-2, Lambda 0.0754 A
  sigma_iso slope 3.9400 ppm/A
  chi_iso linear 0.0229 neV/T^2/A, quadratic -0.4045 neV/T^2/A^2
unc-cc-pVTZ: 74 functions, E = -2069.619 eV
  TRK sum 9.4682 of 10, residual T 0.5318
  T parts: closure 0.2098, hypervirial 0.3221
  norms: S 0.3885 A^-2, Lambda 0.0755 A
  sigma_iso slope 0.9739 ppm/A
  chi_iso linear 0.0229 neV/T^2/A, quadratic -0.1481 neV/T^2/A^2
6-31G tensors, rows d = x, y, z
  S (A^-2) x:   -0.0000   -0.0000   -0.1771
  S (A^-2) y:    0.0000    0.0000   -6.5054
  S (A^-2) z:    0.1301    7.0347    0.0000
  Lambda (A) x:   -0.0000    0.0000   -0.5250
  Lambda (A) y:    0.0000    0.0000    0.4029
  Lambda (A) z:    0.4462   -0.3424    0.0000
  T x:    6.8512    0.4046   -0.0000
  T y:    0.4046    7.0680    0.0000
  T z:   -0.0000    0.0000    8.4278
6-31G, direct: shift (A), sigma_iso (ppm), chi_iso (neV/T^2)
  0.0     26.348    -1.4781
  1.0     46.583    -3.3435
  2.0     66.819    -9.4649
  4.0    107.289   -34.4757
unc-cc-pVTZ, direct: shift (A), sigma_iso (ppm), chi_iso (neV/T^2)
  0.0     30.140    -1.4121
  1.0     31.114    -1.5373
  2.0     32.088    -1.9589
  4.0     34.035    -3.6909
6-31G finite field / formula: shift (A), u.sigma.v (ppm), u.chi.u (neV/T^2)
   0.0    -2.182 /    -2.182    -1.4809 /   -1.4809
   2.0   -46.905 /   -46.905   -11.5285 /  -11.5285
  -2.0    42.540 /    42.540   -12.9438 /  -12.9438
Be 6-31G: T 1.5101; for a 2 A shift |sigma_iso change| 0.0000 ppm
  chi_iso -1.2928 -> -3.0635 neV/T^2
Be large s,p basis: T 0.000038, without exchange kernel 1.3435
no test failed
```
